QUESTION

In an L₃M₄₅M₄₅ Auger decay a hole in the L₃ level is filled by an M₄₅ electron and a second M₄₅ electron is emitted. Two M₄₅ holes remain. Treat them as two holes of opposite spin in one filled band, created on one site, where they repel each other with energy U.

(a) Find the line shape.
(b) Find the condition for a two-hole bound state above the band, and evaluate it for a rectangular band of width W.
(c) Find the energy and weight of the bound state at large U.

Derive the results by two methods. Evaluate them for a model of copper wiring metal with an assumed repulsion U = 8 eV and an assumed rectangular band of width W = 3 eV.


MODEL AND CONVENTIONS

One orbital per site stands for the M₄₅ shell. Let |s⟩ be the state of one hole on the emitting site and |0⟩ = |s↑⟩|s↓⟩ the state with both holes there. The Hamiltonian of the pair is

H = H₀ + U|0⟩⟨0|,  H₀ = h⊗1 + 1⊗h,  U > 0.

Here h is the Hamiltonian of one hole and includes its interaction with the filled shells. The hole–hole repulsion acts on the emitting site alone. The number of holes stays at two.

The variable ω is the energy of the hole pair. The local density of one-hole states is ρ(ε) = ⟨s|δ(ε − h)|s⟩, normalised to 1, and its mean is the zero of energy. The two parts of H₀ commute and |0⟩ is a product, so the energy distribution of |0⟩ under H₀ is the self-convolution

D(ω) = ⟨0|δ(ω − H₀)|0⟩ = ∫ρ(ε)ρ(ω − ε)dε.

Hence D has area 1, mean 0 and a variance s² equal to twice that of ρ. Let D be positive for a < ω < b, zero outside, continuous, and piecewise smooth with bounded slope. Define, with P for the principal value,

I(ω) = P∫D(x)/(ω − x)dx.

This transform carries no factor 1/π. The bounded slope makes I(b) finite.

The decay is taken to create |0⟩ with an amplitude independent of energy, and the emitted electron does not interact with the holes. By the golden rule the spectrum is then proportional to

A(ω) = ⟨0|δ(ω − H)|0⟩.

Energy conservation makes the kinetic energy of the emitted electron a constant minus ω.

Result to be proved, for U I(b) ≠ 1:

A(ω) = D(ω)/{[1 − U I(ω)]² + [πU D(ω)]²} + Z δ(ω − E_b).

The last term is present if U I(b) > 1 and absent if U I(b) < 1. At large U, E_b ≈ U + s²/U and Z ≈ 1 − s²/U².


FIRST DERIVATION: THE RESOLVENT

Step 1. Closed equation.
For complex z off the real axis put

G₀(z) = ⟨0|(z − H₀)⁻¹|0⟩ = ∫D(x)/(z − x)dx,
G(z) = ⟨0|(z − H)⁻¹|0⟩.

The operator identity

(z − H)⁻¹ = (z − H₀)⁻¹ + (z − H₀)⁻¹ U|0⟩⟨0| (z − H)⁻¹,

taken between ⟨0| and |0⟩, gives G = G₀ + U G₀G. Therefore

G = G₀/(1 − U G₀).

Step 2. Line shape.
Just above the real axis, G₀(ω + i0) = I(ω) − iπD(ω). Multiply numerator and denominator of G by the complex conjugate of 1 − U G₀. The numerator becomes G₀ − U|G₀|², whose imaginary part is −πD. The denominator becomes

|1 − U I + iπU D|² = (1 − U I)² + (πU D)².

Since A = −Im G(ω + i0)/π, the continuous part is

A = D/[(1 − U I)² + (πU D)²].

Step 3. Bound state.
For a < ω < b the imaginary part πU D of 1 − U G₀ is positive, so there is no pole inside the band. Outside the band D = 0, and a pole needs U I(ω) = 1. Below a, I is negative and no solution exists. Above b,

I′(ω) = −∫D(x)/(ω − x)²dx < 0,

so I falls steadily from I(b) to 0. There is one solution E_b > b if U I(b) > 1, and none if U I(b) < 1.

Near this solution 1 − U G₀(z) ≈ −U I′(E_b)(z − E_b), while G₀(E_b) = 1/U. The residue of G is the weight

Z = −1/[U² I′(E_b)].

Step 4. Rectangular band.
Take ρ = 1/W for |ε| < W/2. For 0 ≤ ω ≤ W the two rectangles in the convolution overlap over a length W − ω, and D is even. Thus

D(ω) = (W − |ω|)/W² for |ω| < W,  b = W,  s² = W²/6.

Elementary integration over the two halves of this triangle gives

W² I(ω) = (ω + W) ln|ω + W| + (ω − W) ln|ω − W| − 2ω ln|ω|.

The coefficients of the logarithms add to zero, so the unit of energy drops out. At ω = W the middle term vanishes in the limit, and

I(W) = [2W ln(2W) − 2W ln W]/W² = 2 ln 2/W.

The bound state therefore exists for

U > U_c = W/(2 ln 2).

Step 5. Large U.
For E larger than |a| and b, expand 1/(E − x) in powers of x/E. The mean of D is zero, so

I(E) = 1/E + s²/E³ + O(E⁻⁴).

The condition U I(E) = 1 becomes E = U[1 + s²/E² + O(E⁻³)], hence

E_b = U + s²/U + O(U⁻²).

For the weight, −I′(E) = 1/E² + 3s²/E⁴ + O(E⁻⁵), so

Z = (E_b²/U²)/(1 + 3s²/E_b²) to this order.

The first factor is 1 + 2s²/U² and the second contributes 1 − 3s²/U². Their product is

Z = 1 − s²/U² + O(U⁻³).


SECOND DERIVATION: COUNTING EIGENSTATES

Step 1. A finite set of levels.
Divide the interval from a to b into N cells of width Δ with midpoints xₙ. Let wₙ be the integral of D over cell n. Let |n⟩ be the normalised part of |0⟩ whose H₀ energy lies in cell n. Then

|0⟩ = Σₙ √wₙ |n⟩,  Σₙ wₙ = 1.

Replace H₀ within each cell by xₙ. This changes H by an operator of norm at most Δ/2, so the spectrum of |0⟩, averaged over energy with any fixed smooth function, tends to that of H as Δ → 0. The states |n⟩ now span a space that H does not leave.

Step 2. Eigenvalues and weights.
Write an eigenstate as Σₙ cₙ|n⟩ and let S = Σₙ √wₙ cₙ be its overlap with |0⟩. The Schrödinger equation reads

(E − xₙ)cₙ = U S √wₙ.

Solve for cₙ, then form the overlap and the norm:

1/U = F(E), where F(E) = Σₙ wₙ/(E − xₙ),
|S|² = 1/[U² Σₙ wₙ/(E − xₙ)²].

Between neighbouring xₙ the function F falls from +∞ to −∞, so each of the N − 1 gaps holds one eigenvalue. Above the highest xₙ, F falls from +∞ to 0 and gives one more. Below the lowest xₙ, F is negative and gives none.

Step 3. Sums inside the band.
Let E lie between xₘ and xₘ₊₁ and write E = xₘ + θΔ with 0 < θ < 1. Near E, wₙ ≈ D(E)Δ. Split F into a part with D(x) − D(E), which tends to an ordinary integral, and a part with the constant D(E). In the latter, the terms placed symmetrically about xₘ give

Σₖ 1/(k + θ) = π cot(πθ),

and the unpaired terms give ln[(E − a)/(b − E)], which is the principal value of ∫dx/(E − x) from a to b. Together,

F(E) → I(E) + πD(E) cot(πθ).

In the sum of squares the terms near E dominate as Δ → 0:

Δ Σₙ wₙ/(E − xₙ)² → D(E) Σₖ 1/(k + θ)² = π²D(E)/sin²(πθ).

Step 4. Line shape.
The eigenvalue condition fixes θ:

cot(πθ) = (1 − U I)/(πU D).

It varies continuously with E, so the spacing of neighbouring eigenvalues, divided by Δ, tends to 1. The weight per unit energy is

A = |S|²/Δ = sin²(πθ)/(π²U²D).

Insert sin²(πθ) = 1/[1 + cot²(πθ)]:

A = D/[(πU D)² + (1 − U I)²].

Step 5. The level above the band.
At a fixed energy E > b, F(E) tends to ∫D(x)/(E − x)dx. This decreases with E from I(b) to 0. The highest eigenvalue therefore stays a finite distance above b if U I(b) > 1 and moves to b if U I(b) < 1. A state of finite weight at b itself would obey S = U S I(b) with S ≠ 0, which U I(b) ≠ 1 excludes.

For the rectangular band, evaluate I(b) as an average over the two separate hole energies. Let pW and qW be their distances below the top of the one-hole band, with p and q uniform between 0 and 1. Then b − x = (p + q)W, and

W I(b) = ∫₀¹dq ∫₀¹dp 1/(p + q) = ∫₀¹[ln(1 + q) − ln q]dq = (2 ln 2 − 1) + 1 = 2 ln 2.

Again U_c = W/(2 ln 2).

Step 6. Large U by elimination.
Return to the full H. Let Q = 1 − |0⟩⟨0| and |v⟩ = H₀|0⟩. Since D has mean zero, |v⟩ is orthogonal to |0⟩, and ⟨v|v⟩ = s². Write the bound state as S|0⟩ + |r⟩ with Q|r⟩ = |r⟩. The two projections of the Schrödinger equation are

E S = U S + ⟨v|r⟩,
E|r⟩ = S|v⟩ + QH₀Q|r⟩.

Eliminate |r⟩ from the first equation, and normalise the state:

E = U + ⟨v|(E − QH₀Q)⁻¹|v⟩,
Z = |S|² = 1/[1 + ⟨v|(E − QH₀Q)⁻²|v⟩].

The band is finite, so QH₀Q is bounded and the inverses can be expanded in 1/E. The leading matrix elements are s²/E and s²/E². With E = U + O(U⁻¹) this gives

E_b = U + s²/U + O(U⁻²),
Z = 1 − s²/U² + O(U⁻³).


NUMERICAL ANSWER FOR THE MODEL

The threshold is U_c = 2.16 eV. The assumed U exceeds it, so a bound state splits off.

For the triangle, differentiation of I gives, above the band,

−I′(ω) = ln[ω²/(ω² − W²)]/W²,
Z = W²/{U² ln[E_b²/(E_b² − W²)]}.

Solving U I(E_b) = 1 and using this weight gives the second column below. The third column contains the two leading terms at large U.

Quantity | Full condition | Large-U formula
E_b (eV) | 8.1893 | 8.1875
Z | 0.9759 | 0.9766

The bound state lies 5.19 eV above the upper edge b = W. In kinetic energy its line lies 8.19 eV below the mean of the spectrum for U = 0.

Because ⟨0|0⟩ = 1, the continuous part has area 1 − Z = 0.0241. At the band centre D(0) = 1/W, and I(0) = 0 by symmetry. Hence

A(0) = (1/W)/(1 + π²U²/W²) = 0.00468 per eV,

compared with D(0) = 0.333 per eV without repulsion. These values belong to the model with the assumed U and W.


WHAT EACH ROUTE ASSUMES

Both routes assume a filled band, one orbital per site, two holes of opposite spin created on the same site, a constant decay amplitude, a non-interacting emitted electron, and no core-hole potential in the final state. Both use the stated smoothness of D and exclude U I(b) = 1.

The first route assumes that the repulsion is the single term U|0⟩⟨0|. This closes the resolvent equation as one scalar equation. If the same U acted on every site k, the equation would read G = G₀ + U G₀G + U Σ G₀(0,k)G(k,0), summed over k ≠ 0, where G₀(0,k) and G(k,0) connect the pair on the emitting site with the pair on site k. The scalar solution would then no longer follow. The route also needs the boundary value of G₀ on the real axis. Its large-U step uses the moments of D in a finite band.

The second route uses the same single repulsion term, here to write the eigenvector coefficients through one overlap S. It assumes that the continuum is the limit of a finite set of equally spaced levels, with D nearly constant over many spacings near E. It needs no complex energy. Its large-U step assumes a bounded H₀ and a mean pair energy of zero, and takes from D the variance alone.